# Why oxidizing FeCrAl foils can use nearly all their aluminium: verification in Python

```python
"""
Aluminium depletion of an oxidizing FeCrAl foil.

Result under test: a foil of half-thickness L that loses aluminium at a slowly
varying flux J per face has mean concentration J*L/(3*D) above its surface value.
For a parabolic scale (consumed mass m per face, m^2 = K*t) the used fraction U
at surface threshold g*c0 obeys U = 1 - g - eps/(6*U), eps = K/(D*c0^2).

Symbols: D diffusivity (cm2/s), c0 initial Al concentration (g/cm3),
K parabolic constant for Al consumption (g2/cm4/s), g threshold / c0.
The independent side is an implicit finite-volume solution of the diffusion
equation, which is given only D and the consumed mass as a function of time.
"""
import numpy as np
from scipy.linalg import solve_banded
from scipy.constants import physical_constants

KB_EV = physical_constants["Boltzmann constant in eV/K"][0]


def deplete(D, L, c0, consumed, t_end, cells=400, steps=4000):
    """Return consumed mass, mean, surface and centre concentration in time."""
    dx = L / cells
    t = t_end * np.linspace(0.0, 1.0, steps + 1) ** 2
    m = consumed(t)
    c = np.full(cells, float(c0))
    mean, surface, centre = np.empty((3, steps))
    band = np.empty((3, cells))
    for k in range(steps):
        dt = t[k + 1] - t[k]
        dm = m[k + 1] - m[k]
        a = D * dt / dx**2
        band[0], band[1], band[2] = -a, 1 + 2 * a, -a
        band[1, 0] = band[1, -1] = 1 + a
        rhs = c.copy()
        rhs[-1] -= dm / dx
        c = solve_banded((1, 1), band, rhs, check_finite=False)
        mean[k] = c.mean()
        surface[k] = c[-1] - dm / dt * dx / (2 * D)
        centre[k] = c[0]
    return m[1:], mean, surface, centre


def used_at_failure(run, threshold, inventory):
    """Used fraction at the final downward crossing of the threshold.
    The final crossing is taken because the first few time steps are
    shorter than the grid can resolve at the surface."""
    m, _, surface, _ = run
    i = np.where(surface > threshold)[0][-1]
    w = (surface[i] - threshold) / (surface[i] - surface[i + 1])
    return (m[i] + w * (m[i + 1] - m[i])) / inventory


def used_parabolic(eps, g):
    return 0.5 * ((1 - g) + np.sqrt((1 - g) ** 2 - 2 * eps / 3))


# ---- gaps for constant flux, and lag for a ramped flux (D = L = 1) ----
_, mean, surf, cen = deplete(1.0, 1.0, 5.0, lambda t: t, 2.0)
gap_mean, gap_centre = mean[-1] - surf[-1], cen[-1] - surf[-1]
assert abs(gap_mean - 1 / 3) < 1e-4
assert abs(gap_centre - 1 / 2) < 1e-4

slope = -0.2
_, mean, surf, _ = deplete(1.0, 1.0, 5.0, lambda t: t + slope * t**2 / 2, 2.0)
flux_end = 1 + slope * 2.0
lag_numeric = (mean[-1] - surf[-1]) - flux_end / 3
lag_formula = -slope / 45
assert abs(lag_numeric / lag_formula - 1) < 0.03

# ---- worked example: rough typical values for Fe-20Cr-5Al ----
T = 1473.0                 # K
D_fast = 1e-8              # cm2/s
D_slow = D_fast / 100      # hypothetical slower matrix
kp_oxygen = 2e-12          # g2/cm4/s, oxygen mass gain
density = 7.2              # g/cm3, alloy
density_oxide = 3.95       # g/cm3, alumina
w_al, w_cr = 0.05, 0.20    # mass fractions
L = 25e-4                  # cm
M_AL, M_O, M_FE, M_CR = 26.982, 15.999, 55.845, 51.996   # g/mol

al_per_oxygen = 2 * M_AL / (3 * M_O)
al_in_oxide = 2 * M_AL / (2 * M_AL + 3 * M_O)
K = al_per_oxygen**2 * kp_oxygen
c0 = density * w_al
inventory = c0 * L
eps = {"fast": K / (D_fast * c0**2), "slow": K / (D_slow * c0**2)}
diff = {"fast": D_fast, "slow": D_slow}


def parabolic(t):
    return np.sqrt(K * t)


print("INPUTS (rough typical values)")
print(f"temperature = {T:.0f} K")
print(f"half-thickness L = {L*1e4:.0f} um")
print(f"D fast = {D_fast:.1e} cm2/s, D slow = {D_slow:.1e} cm2/s")
print(f"oxygen-gain constant = {kp_oxygen:.1e} g2/cm4/s")
print(f"alloy density = {density:.1f} g/cm3, oxide {density_oxide:.2f} g/cm3")
print(f"Al consumed per oxygen gained = {al_per_oxygen:.4f} g/g")
print(f"K for Al = {K:.3e} g2/cm4/s")
print(f"c0 = {c0:.3f} g/cm3, inventory per face = {inventory:.2e} g/cm2")
print("CHECKS IN UNITS D = L = J = 1")
print(f"mean gap = {gap_mean:.5f}, centre gap = {gap_centre:.5f}")
print(f"ramp lag: solver {lag_numeric:.5f}, formula {lag_formula:.5f}")

# ---- sudden surface drop at the start ----
print("INITIAL SURFACE DROP / c0")
drop = {}
for name in ("fast", "slow"):
    D = diff[name]
    early = deplete(D, L, c0, parabolic, 0.0225 * L**2 / D, 800, 3000)
    drop_numeric = 1 - early[2][-1] / c0
    drop[name] = 0.5 * np.sqrt(np.pi * eps[name])
    assert abs(drop_numeric / drop[name] - 1) < 0.01
    print(f"{name}: eps = {eps[name]:.3e}, solver {drop_numeric:.4f}, "
          f"formula {drop[name]:.4f}")
    print(f"  surface just after start = {100*w_al*(1-drop[name]):.2f} wt%")
D_min = np.pi * K / (4 * c0**2)
print(f"D at which the drop equals c0 = {D_min:.2e} cm2/s")

# ---- used fraction with an adherent parabolic scale ----
print("USED FRACTION, ADHERENT SCALE (solver / formula)")
t_full = inventory**2 / K
for name in ("fast", "slow"):
    run = deplete(diff[name], L, c0, parabolic, t_full)
    for w_crit in (0.0, 0.005, 0.02):
        g = w_crit / w_al
        assert g < 1 - drop[name]
        U_num = used_at_failure(run, g * c0, inventory)
        U_for = used_parabolic(eps[name], g)
        loss_num, loss_for = 1 - g - U_num, 1 - g - U_for
        if name == "fast":
            assert abs(loss_num / loss_for - 1) < 0.02
        else:
            # the formula omits the lag of the profile behind the flux
            assert abs(U_num - U_for) < 3e-3
        print(f"{name}, {100*w_crit:.1f} wt%: {U_num:.5f} / {U_for:.5f}, "
              f"gap/c0 {loss_num:.5f}")

# ---- the foil at the 0.5 wt% threshold ----
g = 0.005 / w_al
U = used_parabolic(eps["fast"], g)
m_fail = U * inventory
t_fail = m_fail**2 / K
J_fail = K / (2 * m_fail)
gap = J_fail * L / (3 * D_fast)
print("FOIL AT 0.5 wt% SURFACE THRESHOLD, FAST")
print(f"life = {t_fail/3600:.1f} h, L^2/D = {L**2/D_fast:.0f} s")
print(f"flux at failure = {J_fail:.3e} g/cm2/s")
print(f"mean gap JL/(3D) = {gap:.3e} g/cm3 = {100*gap/density:.5f} wt%")
print(f"centre gap JL/(2D) = {150*gap/density:.5f} wt%")
print(f"scale thickness = {1e4*m_fail/al_in_oxide/density_oxide:.2f} um")

# ---- thickness cancels for a parabolic scale ----
L_thick = 0.1
inv_thick = c0 * L_thick
run = deplete(D_fast, L_thick, c0, parabolic, inv_thick**2 / K, 300, 3000)
loss_thick = 1 - g - used_at_failure(run, g * c0, inv_thick)
assert abs(loss_thick / (gap / c0) - 1) < 0.02
print(f"gap/c0: L = 25 um {gap/c0:.5f}, L = 1 mm {loss_thick:.5f}")

# ---- scale spalling in small parts, thickness held nearly fixed: constant flux ----
held = 5e-4
J_held = K / (2 * held * density_oxide * al_in_oxide)
print("SPALLING PLATE, L = 1 mm, SCALE HELD AT 5 um, 0.5 wt%")
print(f"constant flux = {J_held:.3e} g/cm2/s")
for name in ("fast", "slow"):
    D = diff[name]
    run = deplete(D, L_thick, c0, lambda t: J_held * t, inv_thick / J_held)
    U_num = used_at_failure(run, g * c0, inv_thick)
    steady_gap = J_held * L_thick / (3 * D * c0)
    if name == "fast":
        U_for = 1 - g - steady_gap
    else:
        U_for = np.pi * D * c0 * (1 - g) ** 2 / (4 * J_held * L_thick)
    assert abs(U_num - U_for) < 2e-3
    print(f"{name}: JL/(3D c0) = {steady_gap:.4f}, "
          f"used {U_num:.4f} / {U_for:.4f}")

# ---- sizes of neglected effects ----
left_true = (0.005 / 0.995) / (w_al / (1 - w_al))
moles = np.array([w_al / M_AL, w_cr / M_CR, (1 - w_al - w_cr) / M_FE])
x_al = moles[0] / moles.sum()
E_D, E_K, T_low = 2.6, 3.6, 1173.0
eps_low = eps["fast"] * np.exp(-(E_K - E_D) / KB_EV * (1 / T_low - 1 / T))
print("NEGLECTED EFFECTS")
print(f"Al left at 0.5 wt%: constant density {g:.4f}, true mass {left_true:.4f}")
print(f"Al atomic fraction = {x_al:.4f} (about the metal shrinkage once all Al is used)")
print(f"gap/c0 if D is 3 times smaller = {3*gap/c0:.5f}")
print(f"rough activation energies: D {E_D:.1f} eV, K {E_K:.1f} eV")
print(f"eps at {T_low:.0f} K = {eps_low:.2e}, "
      f"initial drop/c0 {0.5*np.sqrt(np.pi*eps_low):.4f}")
print(f"same, K 100 times larger: drop/c0 "
      f"{0.5*np.sqrt(np.pi*100*eps_low):.4f}")
print("ALL CHECKS PASSED")
```

Output:

```
INPUTS (rough typical values)
temperature = 1473 K
half-thickness L = 25 um
D fast = 1.0e-08 cm2/s, D slow = 1.0e-10 cm2/s
oxygen-gain constant = 2.0e-12 g2/cm4/s
alloy density = 7.2 g/cm3, oxide 3.95 g/cm3
Al consumed per oxygen gained = 1.1243 g/g
K for Al = 2.528e-12 g2/cm4/s
c0 = 0.360 g/cm3, inventory per face = 9.00e-04 g/cm2
CHECKS IN UNITS D = L = J = 1
mean gap = 0.33333, centre gap = 0.50000
ramp lag: solver 0.00448, formula 0.00444
INITIAL SURFACE DROP / c0
fast: eps = 1.951e-03, solver 0.0391, formula 0.0391
  surface just after start = 4.80 wt%
slow: eps = 1.951e-01, solver 0.3914, formula 0.3914
  surface just after start = 3.04 wt%
D at which the drop equals c0 = 1.53e-11 cm2/s
USED FRACTION, ADHERENT SCALE (solver / formula)
fast, 0.0 wt%: 0.99967 / 0.99967, gap/c0 0.00033
fast, 0.5 wt%: 0.89964 / 0.89964, gap/c0 0.00036
fast, 2.0 wt%: 0.59946 / 0.59946, gap/c0 0.00054
slow, 0.0 wt%: 0.96610 / 0.96636, gap/c0 0.03390
slow, 0.5 wt%: 0.86193 / 0.86230, gap/c0 0.03807
slow, 2.0 wt%: 0.53804 / 0.53976, gap/c0 0.06196
FOIL AT 0.5 wt% SURFACE THRESHOLD, FAST
life = 72.0 h, L^2/D = 625 s
flux at failure = 1.561e-09 g/cm2/s
mean gap JL/(3D) = 1.301e-04 g/cm3 = 0.00181 wt%
centre gap JL/(2D) = 0.00271 wt%
scale thickness = 3.87 um
gap/c0: L = 25 um 0.00036, L = 1 mm 0.00036
SPALLING PLATE, L = 1 mm, SCALE HELD AT 5 um, 0.5 wt%
constant flux = 1.209e-09 g/cm2/s
fast: JL/(3D c0) = 0.0112, used 0.8888 / 0.8888
slow: JL/(3D c0) = 1.1197, used 0.1894 / 0.1894
NEGLECTED EFFECTS
Al left at 0.5 wt%: constant density 0.1000, true mass 0.0955
Al atomic fraction = 0.0969 (about the metal shrinkage once all Al is used)
gap/c0 if D is 3 times smaller = 0.00108
rough activation energies: D 2.6 eV, K 3.6 eV
eps at 1173 K = 2.60e-04, initial drop/c0 0.0143
same, K 100 times larger: drop/c0 0.1429
ALL CHECKS PASSED
```
